# The Least-Action Path of Weak-Noise Escape in a Gradient System

## Definitions and conventions

A state $x\in\mathbb R^d$ moves in a smooth energy landscape $U(x)$ according to the overdamped Langevin equation

$$dx=-M\nabla U\,dt+\sqrt{2\theta M}\,dW,\qquad \theta=k_BT_{\rm abs}. \tag{1}$$

Here $W$ is a vector of independent Wiener processes. The mobility $M$ is a constant, symmetric, positive definite matrix, and the same $M$ appears in drift and noise. The letter $T$ is kept for the duration of a path. Two norms are used:

$$|v|^2=v^{\mathsf T}M^{-1}v\ \text{ for velocities},\qquad |p|_M^2=p^{\mathsf T}Mp\ \text{ for gradients}. \tag{2}$$

Let $U\to\infty$ as $x\to\infty$, uniformly in the direction (growth along each ray separately is not enough, since a curved valley may stay low) and fast enough that $e^{-U/\theta}$ is integrable for small $\theta$ (growth like $\ln\ln|x|$ can make the mean exit time infinite), and let $a$ be a minimum of $U$ with basin of attraction $B$ under $\dot x=-M\nabla U$; the basin need not be bounded. Let $s$ be the lowest stationary point on the boundary of $B$. It is assumed to be the only one at that height and to be a nondegenerate saddle, from which one relaxation orbit runs down to $a$. The barrier is $\Delta U=U(s)-U(a)$.

The weak-noise action of a path of duration $T$ is

$$S_T[x]=\frac14\int_0^T|\dot x+M\nabla U|^2\,dt. \tag{3}$$

It has the dimension of energy. The claim is that its infimum over all paths from $a$ to $s$ and over all $T$ equals $\Delta U$, that the infimum is approached along the relaxation orbit run backwards, and that it is the exponent of the mean exit time.

## From the noise to the action

Divide the time into steps $\Delta t$, and let $\bar x_n=(x_n+x_{n+1})/2$. Because the noise strength does not depend on $x$, the drift may be evaluated at the midpoint without changing the limit $\Delta t\to0$. The random displacement in one step is then

$$\eta_n=x_{n+1}-x_n+M\nabla U(\bar x_n)\,\Delta t .$$

It is Gaussian with covariance $2\theta M\Delta t$, so its density is proportional to $\exp[-|\eta_n|^2/(4\theta\Delta t)]$. The density of $x_{n+1}$ needs the Jacobian as well. With $H$ the matrix of second derivatives of $U$,

$$\det\frac{\partial\eta_n}{\partial x_{n+1}}=\det\!\left(1+\tfrac12\Delta t\,MH\right)=1+\tfrac12\Delta t\,\mathrm{tr}(MH)+O(\Delta t^2).$$

The factor $\tfrac12$ arises because $\bar x_n$ contains half of $x_{n+1}$. Since $\mathrm{tr}(MH)=\nabla\!\cdot(M\nabla U)$, the product over all steps gives the Onsager–Machlup weight

$$P[x]\propto\exp\left\{-\frac{S_T[x]}{\theta}+\frac12\int_0^T\nabla\!\cdot(M\nabla U)\,dt\right\}. \tag{4}$$

The second term does not carry the factor $1/\theta$. At fixed $T$ it is therefore negligible in the exponent as $\theta\to0$, and minimizing the full functional reduces to minimizing (3). The order of limits matters, because the second term can grow in proportion to $T$: first $\theta\to0$, then $T\to\infty$.

With the midpoint rule the term is still needed for finite-noise probabilities. Take $U=x^2/2$, $M=1$, $\theta=0.1$ in dimensionless units, and ask for the density at $x=1$ after unit time, starting from $x=0$. The exact density is Gaussian with variance $\theta(1-e^{-2})$, and its logarithm there is $-5.48$. Dividing the time into 400 steps and doing the Gaussian integral over all intermediate points gives $-5.98$ without the divergence term. That term adds $\tfrac12\times1\times1=0.5$ and restores the right value. The term belongs to the discretization: with the drift taken at the start of each step the Jacobian is 1, and the same integral gives $-5.47$ with no extra term.

## Completing the square

For any two vectors, $|u+w|^2=|u-w|^2+4u^{\mathsf T}M^{-1}w$. Put $u=\dot x$ and $w=M\nabla U$. The two mobility matrices in the cross term cancel:

$$4\dot x^{\mathsf T}M^{-1}M\nabla U=4\dot x\cdot\nabla U=4\frac{dU}{dt}.$$

Inserting this in (3) and integrating the total derivative gives

$$S_T[x]=U(x_T)-U(x_0)+\frac14\int_0^T|\dot x-M\nabla U|^2\,dt. \tag{5}$$

The remaining integral cannot be negative, so every path from $a$ to $s$ obeys

$$S_T[x]\ge\Delta U,\qquad\text{with equality only if}\quad \dot x=+M\nabla U. \tag{6}$$

Now let $r(t)$ be a relaxation path, $\dot r=-M\nabla U(r)$, and let $y(t)=r(T-t)$ be the same path run backwards. The chain rule gives $\dot y(t)=-\dot r(T-t)=+M\nabla U(y)$, which is the condition in (6). The optimal climb is thus the time-reversed relaxation. Downhill the integrand of (3) vanishes, since the drift does all the work. Uphill the noise must supply twice the drift velocity, once to cancel the drift and once to move against it.

## Why the bound is approached but not reached

A path starting at $a$ with $\dot x=M\nabla U$ never leaves, because $\nabla U(a)=0$ and the solution of the differential equation is unique. Hence $S_T>\Delta U$ for every finite $T$.

The excess can nevertheless be made as small as desired. On the relaxation orbit between $s$ and $a$, choose points $s'$ and $a'$ within a distance $\varepsilon$ of the two ends. Go from $a$ to $a'$ in a straight line at a fixed speed $v_0$, follow the reversed orbit to $s'$, and go straight to $s$ at speed $v_0$. Each straight piece lasts at most $\varepsilon/v_0$ and has a bounded integrand, so it costs $O(\varepsilon)$. By (5) the middle piece costs $U(s')-U(a')$, which tends to $\Delta U$. Therefore

$$\inf_{T,\,x}S_T[x]=\Delta U. \tag{7}$$

A harmonic well shows the price of haste. Let $U=kx^2/2$ in one dimension with mobility $\mu$, let the path run from $0$ to $b$, and write $\lambda=\mu k$. Expanding the square in (3),

$$S_T=\frac1{4\mu}\int_0^T(\dot x^2+\lambda^2x^2)\,dt+\frac{kb^2}{4},$$

where the last term comes from $\tfrac12k\int x\dot x\,dt$. The integral is a convex functional, so its stationary path is its minimum. That path obeys $\ddot x=\lambda^2x$, which gives $x=b\sinh\lambda t/\sinh\lambda T$. On it, $\dot x^2+\lambda^2x^2=d(x\dot x)/dt$, so the integral equals $b^2\lambda\coth\lambda T$ and

$$S_T=\frac{kb^2}{4}\left(1+\coth\lambda T\right)=\frac{kb^2/2}{1-e^{-2\lambda T}}. \tag{8}$$

For $\lambda T\gg1$ the excess over the energy rise is exponentially small. For $\lambda T\ll1$ the cost becomes $b^2/(4\mu T)+kb^2/4$. The leading term is that of free diffusion, but half the energy rise remains, so the weight keeps a factor $e^{-kb^2/4\theta}$, which is $0.082$ for $k=b=1$ and $\theta=0.1$. With an energy rise of $0.5$ and $\lambda T=1$ the cost is $0.578$.

## Wrong speed and wrong route

Suppose the right curve is followed at $c$ times the right speed, $\dot x=cM\nabla U$ with constant $c>0$. The integrand of (3) is then $(1+c)^2|\nabla U|_M^2$, while $dU/dt=c|\nabla U|_M^2$. Replacing $dt$ by $dU/(c|\nabla U|_M^2)$ gives

$$S=\frac{(1+c)^2}{4c}\,\Delta U. \tag{9}$$

This is unchanged under $c\to1/c$: climbing at double speed and at half speed both cost $9/8$ of the barrier.

For an arbitrary curve, expand the integrand and use $|\dot x|^2+|\nabla U|_M^2\ge2|\dot x|\,|\nabla U|_M$. The lowest cost of that curve is

$$S_{\rm curve}=\frac12\int\left(|\nabla U|_M\,|dx|+\nabla U\cdot dx\right), \tag{10}$$

approached when $|\dot x|=|\nabla U|_M$. By the Cauchy–Schwarz inequality $|\nabla U|_M|dx|\ge\nabla U\cdot dx$, so (10) is at least $\Delta U$, with equality when $dx$ points along $M\nabla U$ throughout.

A dimensionless example with a curved valley is

$$U=(x^2-1)^2+2(y-0.6x^2)^2,\qquad M=\begin{pmatrix}1&0.3\\0.3&0.5\end{pmatrix}.$$

The minimum is at $(-1,0.6)$, the saddle at the origin, and the barrier is $1$. For a path of duration 8, the action was minimized over all intermediate points by a quasi-Newton method, first with 160 steps starting from a straight line, then with 640 steps starting from that result. The minimum found is $1.0001$. Its points lie within $0.001$ of the relaxation orbit obtained by integrating $\dot x=-M\nabla U$ from the saddle. The straight route, even at its best speed, costs $1.69$ by (10).

## From the cost to the exit time

An exit must reach the boundary $\partial B$, which is closed; since $U$ grows without bound at infinity, it has a lowest point there. Relaxation trajectories that start on $\partial B$ stay on it, and along them $dU/dt=-|\nabla U|_M^2$. If the lowest point were not stationary, the flow would lead to a still lower boundary point, a contradiction. The lowest point is therefore $s$, and by (5) every exit from $a$ costs at least $\Delta U$. Continuing downhill beyond $s$ is free.

During a long but fixed window $T$, the exit probability is $p\approx\exp(-S_T^{\min}/\theta)$ to exponential accuracy. After a failed attempt the state relaxes towards $a$ and the next window starts afresh. About $1/p$ windows are needed, so $\tau\approx T/p$. Letting $\theta\to0$ first and $T\to\infty$ afterwards gives, with $\tau$ measured in any fixed unit,

$$\lim_{\theta\to0}\theta\ln\tau=\Delta U\qquad(M\text{ fixed}). \tag{11}$$

This is the large-deviation argument; a full proof also needs estimates that hold uniformly over starting points in the basin.

In one dimension (11) follows from an exact integral. The mean time $\tau(x)$ to reach a point $b$ beyond the saddle obeys $-\mu U'\tau'+\mu\theta\tau''=-1$ with $\tau(b)=0$. Multiplication by $e^{-U/\theta}$ turns this into $\mu\theta\,(e^{-U/\theta}\tau')'=-e^{-U/\theta}$. Integrating twice, with no probability flux at $-\infty$, yields

$$\tau(a)=\frac1{\mu\theta}\int_a^b dy\,e^{U(y)/\theta}\int_{-\infty}^y dz\,e^{-U(z)/\theta}. \tag{12}$$

Assume now that $a$ is the lowest point of $U$ to the left of $s$ and that $U$ falls monotonically from $s$ to $b$. A deeper minimum $c$ further left, behind a higher barrier, would dominate the inner integral and change the exponent of (12) to $U(s)-U(c)$, although the exit time from $B$ itself would still follow (11). Under this assumption, for small $\theta$ the outer integral is dominated by the saddle and the inner one by the minimum. With $k_a=U''(a)$ and $k_s=|U''(s)|$, the Gaussian integrals are $\sqrt{2\pi\theta/k_s}\,e^{U(s)/\theta}$ and $\sqrt{2\pi\theta/k_a}\,e^{-U(a)/\theta}$. Hence

$$\tau\simeq\frac{2\pi}{\mu\sqrt{k_ak_s}}\,e^{\Delta U/\theta}. \tag{13}$$

The action supplies the exponential. In the midpoint form (4) the prefactor comes from fluctuations around the path together with the divergence term; each alone changes exponentially with the duration $T$, and only their product settles to a finite value.

## Where time reversal fails

Let $U=r^2/2$ in the plane, $M=1$, and add a rotation to the drift: $f=-\nabla U+\omega J\nabla U$, where $J$ turns vectors by $90^\circ$. The action is now $\frac14\int|\dot x-f|^2dt$. Reversed relaxation, $\dot x=-f$, costs $\int|f|^2dt=(1+\omega^2)\int r^2dt$. On it $dU/dt=r^2$, so the cost is $(1+\omega^2)\Delta U$, where $\Delta U$ is now the energy rise to the chosen end point.

Because $\nabla U\cdot J\nabla U=0$, the square can also be completed as

$$|\dot x-f|^2=|\dot x-\nabla U-\omega J\nabla U|^2+4\frac{dU}{dt}. \tag{14}$$

The optimal path is $\dot x=\nabla U+\omega J\nabla U$, at cost $\Delta U$. It spirals outward while keeping the sense of rotation of the drift, whereas reversed relaxation turns the other way. For $\omega=1$ the reversed path costs twice the minimum. The form of (1), a gradient drift with the same symmetric $M$ in drift and noise, excludes such circulating currents and guarantees time reversal. A gradient drift alone does not. If the noise matrix differs from the mobility, the reversed path is in general not optimal and the lowest cost is not $\Delta U$. Nor is the form necessary in every case. The drift $(x-x^3-\alpha xy^2,\,-(1+x^2)y)$ is not a gradient for $\alpha\ne1$, yet for $\alpha=2$ and $3$ minimization of the action from $(-1,0)$ to the origin, started from a curved path, returns the reversed relaxation along the $x$ axis at cost $0.25$. For $\alpha=6$ a curved path is cheaper, at $0.23$.

## A vacancy leaving a filament

Consider an oxygen vacancy at the edge of a conducting filament in a hafnium-oxide resistive memory cell at $85\,^\circ$C, where $\theta=0.03086$ eV. Its coarse landscape is modelled by

$$U(x)=E_b\left(1-\frac{x^2}{L^2}\right)^2,\qquad E_b=0.40\ \text{eV},\quad L=3.0\ \text{nm}.$$

The vacancy moves by hops of $h=0.25$ nm over local barriers $E_h=1.00$ eV with attempt frequency $\nu=10^{13}$ Hz. All these values are rough. The hop rate in each direction, the diffusion coefficient and the mobility are

$$w=\nu e^{-E_h/\theta}=0.0848\ \text{s}^{-1},\quad D=h^2w=5.30\times10^{-3}\ \text{nm}^2/\text{s},\quad \mu=\frac D\theta=0.172\ \text{nm}^2/(\text{eV s}).$$

The optimal climb from $-L$ obeys $\dot x=\mu U'=-\kappa x(1-x^2/L^2)$ with $\kappa=4\mu E_b/L^2=0.0305$ s$^{-1}$. For $q=x^2/L^2$ this reads $\dot q=-2\kappa q(1-q)$, so $q/(1-q)=e^{-2\kappa t}$ with a suitable origin of time, and

$$x(t)=-\frac{L}{\sqrt{1+e^{2\kappa t}}}. \tag{15}$$

Its cost is $0.40$ eV. At twice or half the speed it is $0.45$ eV by (9), which multiplies the exponential weight by $e^{-0.05/0.03086}=0.20$. These figures belong to the Gaussian noise of (1). For discrete hops with rates $w\,e^{\mp hU'/2\theta}$, whose energy step reaches $1.7\,\theta$ here, the optimal cost is still $0.40$ eV, but double and half speed cost $0.439$ and $0.446$ eV, with weights $0.28$ and $0.23$. At this noise level escape paths therefore scatter noticeably in speed around the optimum.

The levels $U=0.1E_b$ and $0.9E_b$ lie at $x=-2.48$ and $-0.68$ nm, and (15) takes $60$ s between them. At this noise level the escape paths of (1) cross the same stretch in about $45$ s on average, with a spread of about $18$ s. The wait is far longer. Here $k_a=8E_b/L^2$ and $k_s=4E_b/L^2$, so $\mu\sqrt{k_ak_s}=\sqrt2\,\kappa$, and (13) gives

$$\tau\simeq\frac{2\pi}{\sqrt2\times0.03052\ \text{s}^{-1}}\,e^{12.961}=6.19\times10^7\ \text{s}.$$

Numerical quadrature of (12) up to $b=+L$, with the inner integral started at $-1.6L$, gives $6.39\times10^7$ s, or $2.0$ years. The first arrival at the saddle itself, which is the exit from $B$, takes half as long, $3.2\times10^7$ s, because half of the arrivals fall back; the exponent is the same. A climb of about a minute ends a wait of years.

An Arrhenius plot would not show $E_b$ alone, because the mobility is itself activated. From (13), $\tau\propto\theta\,e^{(E_h+E_b)/\theta}$, whose logarithmic slope against $1/\theta$ is $E_h+E_b-\theta=1.37$ eV. This is why (11) demands fixed $M$.

In a real cell the landscape is neither static nor isolated. The wait is very sensitive to a read field. A steady $0.15$ MV/cm on a charge $2e$, directed towards the saddle, tilts the landscape by $0.03$ eV/nm; the barrier falls to $0.31$ eV and the wait shortens by a factor of 15. The factor is 2.6 at $0.05$ MV/cm and 180 at $0.3$ MV/cm, and near $1.0$ MV/cm the barrier vanishes and the escape picture no longer applies. These factors hold for a steady field. Pulses short against $1/\kappa\approx33$ s act through the time-averaged field as long as the field energy gained in one hop is small against $2\theta$, that is well below $1.2$ MV/cm: at $0.15$ MV/cm and a duty of 10%, pulses of 10 s or less raise the rate by 1.33, as a steady $0.015$ MV/cm would. For this field and duty the duty-weighted value 2.4 is approached only by pulses much longer than the climb: pulses of 100 s give 1.8 and pulses of 1000 s give 2.4. Stronger pulses that are short against the hop time average the hop rates instead of the field. With rates $w\,e^{\mp\delta U/2\theta}$ and a period of $0.5$ s, $1.5$ MV/cm at 10% duty gives a factor of 26 and $3$ MV/cm at 5% duty a factor of 175, against 15 for the same mean field. These two factors assume constant temperature. Such fields mean 1.5 to 3 V across a 10 nm film beside a conducting filament, where Joule heating cannot be neglected: a rise of only 10 K during the pulse turns 26 into about 450 and 175 into about 6000. Most of the extra escapes caused by a short pulse are completed after it has ended. Heating by 10 K shortens the wait by a factor of 3.3, and a shift of $0.05$ eV in $E_b$ changes it by a factor of about 4.5, less than $e^{0.05/\theta}=5.05$ because the prefactor in (13) goes as $1/E_b$. The same shift in $E_h$ gives the full 5.05, and $0.1$ eV gives about 26. The two-year wait would fall short of a retention target of ten years at $85\,^\circ$C; raising $E_b$ by $0.05$ eV brings the model to about nine years. The comparison is only as good as $E_h$, which depends strongly on the charge of the vacancy: calculated migration barriers in monoclinic hafnium oxide range from about $0.7$ eV for charge $2+$ to about $2.4$ eV for the neutral vacancy, and over this range the wait of the model runs from about an hour to $10^{20}$ years. The well is symmetric, so the vacancy also returns: the probability of finding it on the filament side relaxes to $1/2$, not to zero, with a time constant of $3.2\times10^7$ s. Interactions between vacancies are not included, and cell failure involves many of them, so $\tau$ is the waiting time of one vacancy and not a predicted retention time.

The model is also one-dimensional. If the same $U$ acts along the radius of a cylinder with the minimum at radius 2 or 5 nm, the wait is multiplied by $0.41$ or $0.63$, and for a sphere by $0.18$ or $0.40$. The corrections below are smaller. Solving the rate equations of the discrete hopping chain, with rates $w\,e^{\mp\delta U/2\theta}$ for an energy step $\pm\delta U$, gives a wait 4% below the continuum value; this figure depends on the rate rule, and it vanishes if the local barrier rides on $U$ at the midpoint of each hop. For tunnelling in the local hop, taking the barrier-top frequency equal to $\nu$, the leading correction factor $1+(h_{\rm P}\nu/\theta)^2/24$, with $h_{\rm P}$ Planck's constant, raises the hop rate by about 7.5%. Quantization of the vibration in the well adds a factor of similar size, about $1.07$, so the total quantum factor of a one-dimensional hop is about $1.16$. Inertia is negligible on the coarse scale if momentum is lost within about one attempt period, since $\kappa/\nu\approx3\times10^{-15}$. It still enters the hop itself: for a cosine barrier of $1$ eV, a friction rate equal to $\nu$ lowers $D$ by about 7% through recrossings, while a friction rate of $0.2\nu$ raises it by about 30% through multiple hops.
